**Critical width of a quantum well with unequal barriers and mass mismatch**

A well of width $L$ and mass $m_w$ lies between a left barrier $(V_1,m_1)$ and a right barrier $(V_2,m_2)$ with $V_2\ge V_1>0$. It binds an electron only if $L>L_c=k_0^{-1}\arctan\sqrt{m_w(V_2-V_1)/(m_2V_1)}$, where $k_0=\sqrt{2m_wV_1}/\hbar$; equal heights give $L_c=0$. The program diagonalizes the effective-mass Hamiltonian on a finite-element mesh, without using the matching formula, and compares the two. It asserts agreement for $L_c$ with four sets of masses, for the hard-wall limit, for the width at which the second level appears, and for the number and energies of the levels at five widths. It also asserts both weak-binding laws: to within 5% at 0.05 nm above $L_c$, and to within 2% for a 0.2 nm well with equal heights. For the model Al₀.₁Ga₀.₉As/GaAs/Al₀.₃Ga₀.₇As well the output gives $L_c=2.307$ nm from both the formula and the diagonalization. At $L=2$ nm both symmetric wells made from these barriers bind, while the asymmetric one does not.

## Numerical verification

```python
"""
Result under test: a one-dimensional well (depth reference 0, mass m_w, width L)
between a left barrier (V1, m1) and a right barrier (V2, m2), V2 >= V1 > 0,
with Hamiltonian -(hbar^2/2) d/dz (1/m) d/dz + V, has a bound state only if
    L > L_c = arctan( sqrt( m_w (V2-V1) / (m2 V1) ) ) / k0,
    k0 = sqrt(2 m_w V1)/hbar.
Equal heights give L_c = 0, whatever the barrier masses.
Energies are in meV, lengths in nm, masses in electron masses.
A barrier is a pair (height, mass); the left barrier is the lower one.
The independent side is a finite-element diagonalization of the Hamiltonian.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq

HB2 = const.hbar**2 / const.m_e / const.e * 1e3 * 1e18   # hbar^2/m_e, meV nm^2
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
REACH = 2000.0                                         # barrier length in mesh, nm


def alloy(x):
    """Round model rules for Al_x Ga_(1-x) As: barrier height and mass."""
    return 800.0 * x, 0.07 + 0.08 * x


WELL_MASS = alloy(0.0)[1]


# ---------- derived formulas ----------
def wave_number(energy):
    return np.sqrt(2 * WELL_MASS * energy / HB2)


def decay_constant(energy, barrier):
    return np.sqrt(2 * barrier[1] * max(barrier[0] - energy, 0.0) / HB2)


def matching_phase(energy, barrier):
    ratio = WELL_MASS * decay_constant(energy, barrier) / barrier[1]
    return np.arctan(ratio / wave_number(energy))


def phase_gap(energy, width, left, right):
    return (wave_number(energy) * width - matching_phase(energy, left)
            - matching_phase(energy, right))


def bound_levels(width, left, right):
    top = min(left[0], right[0])
    levels = []
    while phase_gap(top, width, left, right) > len(levels) * np.pi:
        target = len(levels) * np.pi
        levels.append(brentq(
            lambda e: phase_gap(e, width, left, right) - target,
            1e-9 * top, top, xtol=1e-12))
    return levels


def critical_width(left, right):
    ratio = WELL_MASS * (right[0] - left[0]) / (right[1] * left[0])
    return np.arctan(np.sqrt(ratio)) / wave_number(left[0])


# ---------- independent side: diagonalization ----------
def mesh_levels(width, left, right, count=1, hard_left_edge=True):
    """Lowest eigenvalues; right=None puts a hard wall at z = width."""
    stretch = 5.0 * np.expm1(np.linspace(0, np.log1p(REACH / 5.0), 1501))
    parts = [-stretch[:0:-1], np.linspace(0, width, 401)]
    if right is not None:
        parts.append(width + stretch[1:])
    nodes = np.concatenate(parts)
    step = np.diff(nodes)
    middle = 0.5 * (nodes[1:] + nodes[:-1])
    outer = right if right is not None else (0.0, WELL_MASS)
    height = np.where(middle < 0, left[0],
                      np.where(middle > width, outer[0], 0.0))
    mass = np.where(middle < 0, left[1],
                    np.where(middle > width, outer[1], WELL_MASS))
    stiffness = HB2 / (2 * mass * step)
    diagonal = np.zeros(len(nodes))
    weight = np.zeros(len(nodes))
    for side in (slice(None, -1), slice(1, None)):
        diagonal[side] += stiffness + height * step / 2
        weight[side] += step / 2
    first = 1 if hard_left_edge else 0
    diagonal, weight = diagonal[first:-1], weight[first:-1]
    coupling = -stiffness[first:-1] / np.sqrt(weight[1:] * weight[:-1])
    return eigvalsh_tridiagonal(diagonal / weight, coupling,
                                select="i", select_range=(0, count - 1))


def mesh_threshold(left, right, index=0, hard_left_edge=False,
                   bracket=(0.3, 7.0)):
    """Width at which eigenvalue number index crosses the lower barrier top."""
    return brentq(lambda w: mesh_levels(w, left, right, index + 1,
                                        hard_left_edge)[index] - left[0],
                  *bracket, xtol=1e-6)


low, high = alloy(0.10), alloy(0.30)
k0 = wave_number(low[0])
L_c = critical_width(low, high)
hard_wall_limit = np.pi / (2 * k0)

# Critical width: real masses, changed left mass, changed right mass, equal masses
same_low, same_high = (low[0], WELL_MASS), (high[0], WELL_MASS)
heavy_left, heavy_right = (low[0], 0.2), (high[0], 0.2)
cases = [(low, high), (heavy_left, high), (low, heavy_right),
         (same_low, same_high)]
mesh_widths = [mesh_threshold(a, b) for a, b in cases]
for (a, b), found in zip(cases, mesh_widths):
    assert abs(found - critical_width(a, b)) < 5e-4
assert abs(mesh_widths[0] - mesh_widths[1]) < 5e-4      # left mass is irrelevant
assert mesh_widths[2] < mesh_widths[0] < mesh_widths[3]  # heavy right mass helps

# A hard outer edge raises the levels, so it bounds the threshold from above
upper_width = mesh_threshold(low, high, hard_left_edge=True)
assert 0 < upper_width - L_c < 0.01

# Hard right wall, and appearance of the second level
mesh_wall = mesh_threshold(low, None)
assert abs(mesh_wall - hard_wall_limit) < 5e-4
L_second = L_c + np.pi / k0
mesh_second = mesh_threshold(low, high, index=1, bracket=(7.0, 14.0))
assert abs(mesh_second - L_second) < 1e-3

# Number and energies of bound levels
level_counts = []
for width in (2.0, 3.0, 9.0, 12.0, 20.0):
    numeric = mesh_levels(width, low, high, count=5)
    numeric = numeric[numeric < low[0]]
    derived = bound_levels(width, low, high)
    assert len(numeric) == len(derived)
    assert np.allclose(numeric, derived, rtol=0, atol=0.02)
    level_counts.append((width, len(numeric)))

# Symmetric wells at a width where the asymmetric well has no bound state
narrow = 2.0
symmetric = {}
for name, wall in (("x=0.10", low), ("x=0.30", high)):
    symmetric[name] = bound_levels(narrow, wall, wall)[0]
    assert abs(mesh_levels(narrow, wall, wall)[0] - symmetric[name]) < 0.02
assert mesh_levels(narrow, low, high, hard_left_edge=False)[0] > low[0]

# Weak binding just above the critical width: error must vanish linearly
weak = []
for excess in (0.10, 0.05):
    numeric = low[0] - mesh_levels(L_c + excess, low, high)[0]
    law = 2 * low[1] * low[0]**2 * excess**2 / HB2
    weak.append((excess, numeric, law))
errors = [abs(numeric / law - 1) for _, numeric, law in weak]
assert errors[1] < 0.05 and 1.7 < errors[0] / errors[1] < 2.3

# Equal heights with very different masses still bind in a very thin well
thin = 0.2
thin_binding = low[0] - mesh_levels(thin, low, heavy_left)[0]
thin_law = (2 * low[0]**2 * thin**2 / HB2
            / (low[1]**-0.5 + heavy_left[1]**-0.5)**2)
assert thin_binding > 0 and abs(thin_binding / thin_law - 1) < 0.02

# ---------- worked example ----------
print(f"hbar^2/m_e = {HB2:.3f} meV nm^2")
print(f"well mass = {WELL_MASS:.3f} m_e")
print(f"left barrier x=0.10: V1 = {low[0]:.1f} meV, m1 = {low[1]:.3f} m_e")
print(f"right barrier x=0.30: V2 = {high[0]:.1f} meV, m2 = {high[1]:.3f} m_e")
print(f"k0 = {k0:.4f} 1/nm")
print(f"tan(theta) = {np.tan(k0 * L_c):.4f}, theta = {k0 * L_c:.4f} rad")
print(f"critical width L_c = {L_c:.3f} nm = {L_c / BOHR_NM:.2f} bohr")
print(f"L_c by diagonalization, zero-slope edge = {mesh_widths[0]:.3f} nm")
print(f"L_c by diagonalization, hard edge = {upper_width:.3f} nm")
print(f"L_c by diagonalization, m1 = 0.2 m_e: {mesh_widths[1]:.3f} nm")
print(f"L_c, m2 = 0.2 m_e: {critical_width(low, heavy_right):.3f} nm")
print(f"L_c, all masses = m_w: {critical_width(same_low, same_high):.3f} nm")
print(f"L_c, hard right wall: {hard_wall_limit:.3f} nm")
print(f"second level appears at L = {L_second:.3f} nm")
for width, number in level_counts:
    print(f"bound levels at L = {width:.1f} nm: {number}")

for name, energy in symmetric.items():
    print(f"L = {narrow:.1f} nm, both barriers {name}: E = {energy:.2f} meV")
print(f"binding below barrier top, x=0.10 pair: "
      f"{low[0] - symmetric['x=0.10']:.2f} meV")
print(f"binding below barrier top, x=0.30 pair: "
      f"{high[0] - symmetric['x=0.30']:.2f} meV")

L_example = 3.0
E_example = bound_levels(L_example, low, high)[0]
kappa1 = decay_constant(E_example, low)
kappa2 = decay_constant(E_example, high)
print(f"asymmetric well, L = {L_example:.1f} nm: E = {E_example:.2f} meV")
print(f"  same by diagonalization: "
      f"{mesh_levels(L_example, low, high)[0]:.2f} meV")
print(f"  binding V1-E = {low[0] - E_example:.2f} meV")
print(f"  k = {wave_number(E_example):.4f} 1/nm")
print(f"  kappa1 = {kappa1:.4f} 1/nm, kappa2 = {kappa2:.4f} 1/nm")
print(f"  phi1 = {matching_phase(E_example, low):.4f} rad")
print(f"  phi2 = {matching_phase(E_example, high):.4f} rad")
print(f"  k L = {wave_number(E_example) * L_example:.4f} rad")
print(f"  decay lengths of F: left {1 / kappa1:.2f} nm, "
      f"right {1 / kappa2:.2f} nm")
for excess, numeric, law in weak:
    print(f"L-L_c = {excess:.2f} nm: binding {numeric:.4f} meV, "
          f"weak law {law:.4f} meV")
print(f"equal heights 80 meV, masses {low[1]:.3f} and {heavy_left[1]:.3f} m_e,")
print(f"  L = {thin:.1f} nm: binding {thin_binding:.4f} meV, "
      f"weak law {thin_law:.4f} meV")
print("PASS")
```

It prints:

```
hbar^2/m_e = 76.200 meV nm^2
well mass = 0.070 m_e
left barrier x=0.10: V1 = 80.0 meV, m1 = 0.078 m_e
right barrier x=0.30: V2 = 240.0 meV, m2 = 0.094 m_e
k0 = 0.3834 1/nm
tan(theta) = 1.2204, theta = 0.8843 rad
critical width L_c = 2.307 nm = 43.59 bohr
L_c by diagonalization, zero-slope edge = 2.307 nm
L_c by diagonalization, hard edge = 2.310 nm
L_c by diagonalization, m1 = 0.2 m_e: 2.307 nm
L_c, m2 = 0.2 m_e: 1.817 nm
L_c, all masses = m_w: 2.492 nm
L_c, hard right wall: 4.097 nm
second level appears at L = 10.501 nm
bound levels at L = 2.0 nm: 0
bound levels at L = 3.0 nm: 1
bound levels at L = 9.0 nm: 1
bound levels at L = 12.0 nm: 2
bound levels at L = 20.0 nm: 3
L = 2.0 nm, both barriers x=0.10: E = 69.28 meV
L = 2.0 nm, both barriers x=0.30: E = 160.97 meV
binding below barrier top, x=0.10 pair: 10.72 meV
binding below barrier top, x=0.30 pair: 79.03 meV
asymmetric well, L = 3.0 nm: E = 75.89 meV
  same by diagonalization: 75.89 meV
  binding V1-E = 4.11 meV
  k = 0.3734 1/nm
  kappa1 = 0.0917 1/nm, kappa2 = 0.6363 1/nm
  phi1 = 0.2169 rad
  phi2 = 0.9034 rad
  k L = 1.1202 rad
  decay lengths of F: left 10.91 nm, right 1.57 nm
L-L_c = 0.10 nm: binding 0.1223 meV, weak law 0.1310 meV
L-L_c = 0.05 nm: binding 0.0316 meV, weak law 0.0328 meV
equal heights 80 meV, masses 0.078 and 0.200 m_e,
  L = 0.2 nm: binding 0.1978 meV, weak law 0.1986 meV
PASS
```
